Anti-Bragg intensity zero for an adlayer stronger than its substrate

**Question**

I am working on an exercise about X-ray diffraction during layer growth. A flat crystal is being covered by a different material, and each complete adlayer scatters 1.5 times as strongly as one substrate layer. The detector sits at the anti-Bragg point of the specular rod, where neighbouring layers scatter in antiphase. I am to show that the intensity first vanishes when one third of the first layer is covered.

My attempt was to let the adlayer cancel the top substrate layer. With the top layer as 1 and the adlayer as −1.5θ, this gives

1 − 1.5θ = 0, so θ = 2/3.

That is twice the required answer. If I include the deeper layers, I get 1 − 1 + 1 − 1 + …, which does not converge. What is the substrate's contribution? Why do the positions of the islands not matter? And would the zero survive on a real surface, say SiGe on Si(001)?

**Answer**

Your cancellation argument is right, but the substrate amplitude is half that of one layer, not that of a whole layer. The factor of two comes from the deeper layers.

**The model**

Let f be the amplitude scattered by one substrate layer, per surface site, and r f that of a full adlayer. I read "1.5 times as strongly" as a ratio of amplitudes, r = 1.5, taken real and positive. If it meant a ratio of intensities, r would be √1.5 = 1.22 and the answer would change.

Assume single scattering, a substrate that is flat over the coherence length of the beam, and the same spacing d for all layers, including the gap below the adlayer. Surface atoms sit at bulk heights, and the second adlayer is empty while the first one fills. "Intensity" means the sharp specular part. The diffuse part is treated separately below.

Number the layers upward, with n = 0 for the top substrate layer and n = 1 for the adlayer. A layer at height nd has the phase factor exp(iqdn), where q is the momentum transfer normal to the surface. At the anti-Bragg point qd = π, so

exp(iqdn) = exp(iπn) = (−1)ⁿ.

**The substrate sum**

Your alternating series needs a physical cutoff. A thick crystal absorbs the beam, so the amplitude from m layers below the top is reduced by exp(−εm), with ε small and positive. The substrate amplitude in units of f is then a convergent geometric series:

S = Σₘ₌₀^∞ (−1)ᵐ exp(−εm)
= Σₘ₌₀^∞ [−exp(−ε)]ᵐ
= 1/[1 + exp(−ε)].

For small ε, exp(−ε) ≈ 1 − ε, and therefore

S ≈ 1/(2 − ε) ≈ 1/2 + ε/4.

As ε → 0 this tends to 1/2. Without absorption the partial sums would alternate between 1 and 0, according to whether the crystal had an odd or an even number of layers. That alternation is the contribution of the back face, which absorption removes.

The layers below the top one together contribute S − 1 = −1/2. They cancel half of the top layer, and this is what your attempt left out.

**Why the island positions drop out**

Divide the surface into N sites. Let hⱼ = 1 if site j carries an adlayer atom and hⱼ = 0 if it does not. The column at site j has the amplitude

aⱼ = 1/2 + r exp(iπ) hⱼ = 1/2 − r hⱼ.

On the specular rod the momentum transfer parallel to the surface is zero, so no column acquires a phase from its lateral position. The coherent amplitude per site is the plain average:

A/f = (1/N) Σⱼ aⱼ
= 1/2 − r (1/N) Σⱼ hⱼ
= 1/2 − rθ.

Here θ is the fraction of occupied sites. The intensity per site squared is

I(θ) = f² (1/2 − rθ)².

It vanishes when

θ₀ = 1/(2r) = 1/(2 × 1.5) = 1/3.

To see that this is the first zero, differentiate:

dI/dθ = −2r f² (1/2 − rθ).

This is negative for θ < 1/(2r). The intensity therefore falls steadily from f²/4 to zero without an earlier zero.

**Other amplitude ratios, and later layers**

For r = 1, growth of a material on itself, the zero is at half coverage. A stronger adlayer needs less coverage to balance the same half-layer of substrate amplitude. The zero lies within the first layer only if 1/(2r) ≤ 1, that is r ≥ 1/2. For r < 1/2 even a full adlayer leaves a positive amplitude 1/2 − r.

If several adlayers of the same material fill strictly one after another, their signs alternate:

A/f = 1/2 − r(θ₁ − θ₂ + θ₃ − …).

With r = 1.5, the amplitude after one full layer is 1/2 − 1.5 = −1. While the second layer fills, it is −1 + 1.5θ₂, which vanishes at θ₂ = 2/3, or 5/3 layers in total. After two full layers it is back at 1/2, and the sequence repeats. The zeros are at

1/3, 5/3, 7/3, 11/3, … layers.

They are not equally spaced. The intensities at 0, 1 and 2 full layers are 0.25, 1 and 0.25 f². The completed first layer thus gives four times the starting intensity, whereas r = 1 would give equal values. In this model

I(1)/I(0) = (1/2 − r)²/(1/2)² = (2r − 1)².

For r > 1/2 this ratio gives a second route to r, independent of the position of the zero.

**Where the intensity goes**

A zero of the specular intensity does not mean that the surface stops scattering. The mean squared column amplitude is

⟨a²⟩ = (1 − θ)(1/2)² + θ(1/2 − r)²
= 1/4 − θ/4 + θ/4 − rθ + r²θ
= 1/4 − rθ + r²θ.

The specular part is the square of the mean:

⟨a⟩² = (1/2 − rθ)² = 1/4 − rθ + r²θ².

The difference is the diffuse intensity per site, averaged over the surface Brillouin zone at fixed q:

⟨a²⟩ − ⟨a⟩² = r²θ(1 − θ).

At the zero this is 2.25 × (1/3) × (2/3) = 0.5, in units of f². A Fourier transform of a 60 × 60 site surface, one third of it covered by irregular islands, gave 0.5000 f² for this part and 2 × 10⁻¹² f² for the specular part, which is the absorption residue (ε/4)² for the ε of about 5 × 10⁻⁶ found below. A detector that accepts some of the diffuse scattering will record a minimum above zero.

The argument also needs islands and gaps to lie within one coherence length. In the opposite limit, covered and bare regions scatter independently, and their intensities add:

I/f² = (1 − θ)/4 + θ(1/2 − r)².

For r = 1.5 this becomes 1/4 + 3θ/4, which rises from the start and has no zero.

**If the second layer starts early**

The general condition for a zero is θ₁ − θ₂ + θ₃ − … = 1/(2r). It reduces to θ₁ = 1/3 when the higher layers are empty.

Consider the opposite case, in which atoms land at random and stay in the column they hit. After a mean deposit of Θ layers, the number of atoms in a column follows a Poisson distribution. A column of k atoms contributes 1 − 1 + 1 − … with k terms, which is 1 for odd k and 0 for even k. Hence

θ₁ − θ₂ + θ₃ − … = P(k odd)
= exp(−Θ) (Θ + Θ³/3! + …)
= exp(−Θ) sinh Θ
= [1 − exp(−2Θ)]/2.

Setting this equal to 1/3 gives exp(−2Θ) = 1/3, so

Θ = (ln 3)/2 = 0.549.

The first-layer coverage is then 1 − exp(−Θ) = 1 − 1/√3 = 0.423. The zero survives, but neither the deposit nor the first-layer coverage is one third. For r = 1 the required value would be 1/2, which this kind of growth approaches but does not reach at finite deposit.

**If the phase is not π**

Suppose the adlayer has an extra phase χ, because its height is different or because r is complex. With r now denoting the magnitude,

A/f = 1/2 − rθ exp(iχ).

Multiply by the complex conjugate and complete the square:

|A/f|² = 1/4 − rθ cos χ + r²θ²
= (rθ − ½ cos χ)² + ¼ sin²χ.

For |χ| < π/2 and a minimum within the first layer, the minimum lies at θ = cos χ/(2r). The intensity left there, relative to the starting value of 1/4, is sin²χ. The position changes only at second order in χ, but the zero is filled in unless sin χ = 0.

**A SiGe layer on Si(001)**

Take an alloy layer Si₁₋ₓGeₓ grown on Si(001) by molecular-beam epitaxy. The lattice constant of Si is a = 0.5431 nm, and successive atomic layers are a/4 = 0.1358 nm apart. The anti-Bragg point is at

q = π/(0.1358 nm) = 23.1 nm⁻¹,

which is the (002) position, since q = 4π/a. For 9 keV X-rays the wavelength is λ = 0.1378 nm. The grazing angle α follows from q = (4π/λ) sin α:

sin α = λ/a = 0.1378/0.5431 = 0.254, so α = 14.7°.

Which composition gives r = 1.5? Spherically averaged Hartree–Fock densities of the free atoms, in the def2-TZVP basis, give form factors at this q of 9.93 electrons for Si and 26.08 for Ge. This level leaves out electron correlation, relativity and bonding. A larger basis changes the values by about 0.01. The averaging fills the p orbitals fractionally, and an open-shell calculation of the triplet atoms gives 9.99 and 26.13 instead, which raises the x found below by 0.002. For a random alloy the mean form factor enters the specular amplitude, so

(1 − x) f_Si + x f_Ge = 1.5 f_Si,

x = 0.5/(26.08/9.93 − 1) = 0.307.

Atomic numbers alone would give x = 0.5/(32/14 − 1) = 0.39, so the form factors at the actual q matter.

A layer holds 2/a² = 6.78 × 10¹⁴ sites per cm². In the ideal model the zero comes after one third of this, 2.26 × 10¹⁴ atoms per cm², or a nominal thickness of 0.1358/3 = 0.0453 nm. At a chosen growth rate of 0.01 nm/s this takes 4.5 s.

**What a real surface does to the zero**

The following estimates use rough inputs, keep x = 0.307, and change one thing at a time. "Left" means the minimum intensity divided by the starting intensity of the same case.

Absorption is negligible. The beam crosses a layer on the way in and on the way out, and the amplitude falls by half the relative loss of intensity. With an attenuation length L of about 0.1 mm, ε = d/(L sin α) = 5 × 10⁻⁶, which moves the zero by about 10⁻⁶ of a layer.

Strain changes the phase. With a Ge lattice constant of 0.566 nm and linear interpolation between Si and Ge, the alloy's misfit is 1.30 % (real alloys lie a little below the straight line, near 1.2 %). Compressed in the plane to fit Si, it expands along the normal, and with C₁₂/C₁₁ = 0.38 its spacing exceeds that of Si by

1.30 % × (1 + 2 × 0.38) = 2.3 %.

If the gap below the adlayer grows by this full amount, χ = 0.072 rad. The minimum moves only to 0.332, with 0.5 % left.

Anomalous dispersion, with corrections of 0.2 + 0.3i electrons for Si and −1.5 + 0.7i for Ge, lowers the ratio to 1.44 and moves the minimum to 0.348. Almost nothing is left there, because the alloy and Si acquire nearly the same phase. Raising x from 0.307 to about 0.35 would restore r = 1.5.

Exchange of Ge with the substrate acts on both sides of the balance. If a fraction p of the adlayer's Ge swaps places with Si below, the adlayer loses 0.5pθ and the top substrate layer gains 0.5pθ, with the opposite phase. Thus

A/f = 1/2 − (1.5 − 0.5p)θ + 0.5pθ = 1/2 − (1.5 − p)θ.

For p = 0.05 the zero is at 0.5/1.45 = 0.345. This p is only an example. For p = 0.3 the zero is at 0.417, and if the Ge spreads evenly over all exposed atoms, p = 1 − θ, A/f = 1/2 − θ/2 − θ², and the zero is at 0.5. If instead 10 % of the atoms landing on islands stay there, the zero comes at a deposit of 0.345 layers, with 0.6 % of the second layer filled.

The remaining two effects concern exposed atoms, whether on islands or in the gaps between them. Let w be their mean phase factor relative to atoms at bulk positions, and let covered atoms be bulk-like. The layers below the top substrate layer give −1/2. The top substrate layer gives θ from its covered part and (1 − θ)w from its exposed part, and the adlayer gives −rθw. Therefore

A/f = −1/2 + θ + (1 − θ − rθ)w.

For w = 1 this returns 1/2 − rθ. Stronger thermal vibration of exposed atoms makes w real and less than 1. A classical Debye estimate at 700 K, with Debye temperatures of 540 K in the bulk and 380 K at the surface, gives w = 0.967 and a zero at 0.329.

With the inputs chosen here, dimer buckling is the largest of these effects. Atoms on Si(001) pair into tilted dimers. Take the lower atom to be 0.07 nm below the upper one, the upper one at its bulk height, and the same tilt on the alloy islands, with Si and Ge equally likely in either position. The phase difference is 23.14 × 0.07 = 1.62 rad, which is not small, and

w = [1 + exp(−1.62i)]/2 = 0.476 − 0.499i.

At θ = 1/3 the amplitude is −1/6 + w/6 = (w − 1)/6. Its square is (0.524² + 0.499²)/36 = 0.0146. The starting intensity is |w − 1/2|² = |exp(−1.62i)/2|² = 0.25, so 5.8 % is left at one-third coverage. The minimum itself moves to θ = 0.39, with 3.9 % left. At the same growth rate it comes after 0.388 × 0.1358/0.01 = 5.3 s instead of 4.5 s.

These figures depend on the assumed structure. Moving the layer just below the dimers up or down by 0.005 nm puts the minimum at 0.41 or 0.36. Raising both atoms of every dimer by 0.01 nm multiplies w by exp(0.23i) and moves the minimum to 0.36, with 5.5 % left. If instead all the Ge sat in the upper atoms, these would scatter on average 2.0 times as strongly as Si and the lower ones 1.0 times. The adlayer term would then be −θ[2 + exp(−1.62i)]/2, and the minimum, at 0.41, would keep about 21 % of the starting intensity.

Buckling also spoils the second route to r. At full coverage A/f = 1/2 − 1.5w = −0.213 + 0.749i, with squared magnitude 0.61. The ratio I(1)/I(0) is then 2.4 instead of 4, although r is still 1.5.

For SiGe on Si(001), then, the largest effect found with these inputs comes from surface atoms that do not sit at bulk heights. Ge exchange would shift the zero further than buckling does if p exceeded about 0.2. For the heights taken here, buckling turns the zero into a minimum near 0.4 of a layer. The filling comes from w being complex: a dimer centred on the bulk height would give the real value w = cos 0.81 = 0.69 and an exact zero at 0.26. Its position and depth depend on the actual heights of the dimer atoms and on how Ge is shared between them. A second layer that fills much earlier than assumed here could shift the minimum further, as the random-deposition case shows. The value of one third belongs to the ideal surface of your exercise, where 1.5 × (1/3) of a layer balances the half-layer amplitude of the substrate. The numerical output below lists the inputs and the main results.

Computed values

```
amplitude ratio r: 1.5
substrate sum: 0.500001 f
zeros in perfect growth: [0.3333 1.6667 2.3333 3.6667] layers
first zero for r = 1: 0.5000 layers
intensity at 0, 1, 2 layers: [0.25 1.   0.25] f^2
island surface, specular: 1.8e-12 f^2
island surface, diffuse: 0.5000 f^2 per site
random deposition, deposit at zero: 0.5493 layers
random deposition, first-layer coverage: 0.4227
Si lattice constant: 0.5431 nm; Ge (rough): 0.566 nm
layer spacing: 0.1358 nm
anti-Bragg q: 23.14 nm^-1
photon energy: 9.0 keV; wavelength: 0.1378 nm
grazing angle: 14.69 degrees
form factor Si: 9.93 electrons
form factor Ge: 26.08 electrons
Ge fraction x for r = 1.5: 0.307
mean alloy form factor: 14.89 electrons
sites per layer: 6.781e+14 cm^-2
atoms deposited at zero: 2.260e+14 cm^-2
nominal thickness at zero: 0.0453 nm
growth rate: 0.01 nm/s
time to zero: 4.53 s
Neglected effects (rough inputs); left = minimum / starting intensity
attenuation length: 1e+05 nm; loss per layer: 5.4e-06
absorption shift of zero: 8.9e-07 layers
C12/C11: 0.38; misfit: 1.30 %
extra layer spacing: 2.28 %; phase: 0.072 rad
strain: minimum at 0.3325, left 0.51 %
dispersion Si: (0.2+0.3j), Ge: (-1.5+0.7j) electrons
complex ratio: 1.4385-0.0008j
dispersion: minimum at 0.3476, left 0.0000 %
temperature: 700.0 K; Debye bulk, surface: 540.0, 380.0 K
extra mean-square motion: 1.27e-04 nm^2; factor 0.9666
vibration: minimum at 0.3294
exchanged Ge fraction: 0.05; zero at 0.3448
second-layer sticking: 0.1; zero at deposit 0.3451 layers
second-layer coverage there: 0.0059
dimer buckling: 0.07 nm; phase: 1.620 rad
mean factor of buckled atoms: 0.4756-0.4994j
buckling: minimum at 0.3882, left 3.91 %
buckling: left at one-third coverage 5.83 %
```
